\section*{Donors and Acceptors Scatter Electrons Unequally Beyond the First Born Approximation}

\section{A mobility that cannot tell donors from acceptors}

Suppose the density of compensating acceptors in an n-type layer is to be inferred from its mobility. The first Born formula for ionized impurities contains the square of the impurity charge, so it sees only the total number of charged centres. For the GaN model treated below, with total impurity density and screening length held fixed, it gives $3413~\mathrm{cm^2/Vs}$ whether the centres are all positive or all negative. Partial waves give 3570 for positive centres and 4612 for negative ones. An n-type layer cannot hold more negative than positive centres, so these two values only bracket the model. For the layer treated below, with one centre in four negative, the mobility is 3775, and a Born fit returns an acceptor density of $0.40\times10^{17}$ instead of $0.50\times10^{17}~\mathrm{cm^{-3}}$. A fit using the partial-wave donor cross-section for all centres returns $0.45\times10^{17}$: a little over half of the Born error belongs to the sign, the rest to the Born overestimate of donor scattering.

The belief in equal scattering has good support: it holds in first order for any potential that merely changes sign, and it holds without approximation for the bare Coulomb potential. It fails in general for a screened charge.

\section{Model and first-order result}

The electron has an isotropic parabolic band of mass $m$ (in free-electron masses) and moves in a static permittivity $\varepsilon$. Effective atomic units are used: length $a^*=(\varepsilon/m)a_0$, energy $e^*=(m/\varepsilon^2)$ hartree, and $\hbar$ and the effective mass equal to one. An isolated fixed impurity gives the potential energy
\begin{equation}
V(r)=\frac{g\,e^{-\kappa r}}{r},\qquad \kappa=\frac1L,\qquad E=\frac{k^2}{2},
\end{equation}
with $g=-1$ for a donor ion (attractive) and $g=+1$ for an acceptor ion (repulsive). Both have the same screening length $L$, as linear screening implies. General $g$ is kept to count orders.

With $U=2V$, the Schr\"odinger equation is $(\nabla^2+k^2)\psi=U\psi$. Its outgoing Green function, $-e^{ikR}/(4\pi R)$, gives for $\psi\to e^{i\mathbf k\cdot\mathbf r}+f e^{ikr}/r$
\begin{equation}
f=-\frac1{4\pi}\int e^{-i\mathbf k'\cdot\mathbf r}\,U\psi\,d^3r .
\end{equation}
Replace $\psi$ by the incident wave and let $q=|\mathbf k'-\mathbf k|=2k\sin(\theta/2)$. The angular integral leaves
\begin{equation}
f_1=-\frac{2g}{4\pi}\,\frac{4\pi}{q}\int_0^\infty e^{-\kappa r}\sin qr\,dr
=-\frac{2g}{q^2+\kappa^2}.
\end{equation}
This is odd in $g$, so $|f_1|^2$ is even.

Momentum loss is measured by $\sigma_{\rm tr}=\int(1-\cos\theta)|f|^2d\Omega$. Put $u=1-\cos\theta$, so $q^2=2k^2u$, then $w=2k^2u/\kappa^2$ and $b=4k^2/\kappa^2$:
\begin{align}
\sigma_{\rm tr}^{B}&=2\pi\int_0^2\frac{4g^2u\,du}{(2k^2u+\kappa^2)^2}
=\frac{2\pi g^2}{k^4}\int_0^b\frac{w\,dw}{(1+w)^2}\nonumber\\
&=\frac{2\pi g^2}{k^4}\left[\ln(1+b)-\frac{b}{1+b}\right].
\end{align}

\section{Where the phase shifts keep the sign}

Far from the centre, the $l$ component of the plane wave is
\begin{equation}
\frac{2l+1}{2ikr}\left[e^{ikr}-(-1)^le^{-ikr}\right]P_l(\cos\theta).
\end{equation}
A real central potential leaves the incoming part alone and, by flux conservation, multiplies the outgoing part by a pure phase $e^{2i\delta_l}$. Subtracting the plane wave gives
\begin{equation}
f=\frac1k\sum_l(2l+1)a_lP_l,\qquad
a_l=\frac{e^{2i\delta_l}-1}{2i}=e^{i\delta_l}\sin\delta_l .
\end{equation}
For the transport cross-section, use $\int_{-1}^1P_l^2\,dc=2/(2l+1)$ and, from the recurrence for $cP_l$ with $c=\cos\theta$, $\int_{-1}^1cP_lP_{l+1}\,dc=2(l+1)/[(2l+1)(2l+3)]$. Then
\begin{align}
\sigma_{\rm tr}&=\frac{4\pi}{k^2}\sum_l\left[(2l+1)|a_l|^2-2(l+1)\mathrm{Re}(a_la_{l+1}^*)\right]\nonumber\\
&=\frac{4\pi}{k^2}\sum_l(l+1)|a_l-a_{l+1}|^2\nonumber\\
&=\frac{4\pi}{k^2}\sum_l(l+1)\sin^2(\delta_l-\delta_{l+1}).
\end{align}
The second line splits $2l+1$ into $(l+1)+l$ and shifts the index in the second part. The third uses $|e^{2i\alpha}-e^{2i\beta}|^2=4\sin^2(\alpha-\beta)$.

If reversing the charge merely reversed every phase, $a_l$ would become $-a_l^*$, $f$ would become $-f^*$, and every angle would scatter equally. Unequal scattering therefore requires a part of $\delta_l$ that is even in $g$.

To find it, let $\delta(r)$ be the phase accumulated when the potential is cut off at $r$. Let $j=kr\,j_l(kr)$ and $y=kr\,y_l(kr)$ be the free radial solutions, and define
\begin{equation}
F=j\cos\delta-y\sin\delta,\qquad G=j\sin\delta+y\cos\delta .
\end{equation}
Write the radial function as $u=\alpha F$ and require $u'=\alpha(j'\cos\delta-y'\sin\delta)$, as for a free wave beyond the cut. Differentiating $u=\alpha F$ and comparing gives $\alpha'F=\alpha\delta'G$. Differentiating $u'$ and using $u''=[l(l+1)/r^2+2V-k^2]u$ gives
\begin{equation}
\alpha'(j'\cos\delta-y'\sin\delta)-\alpha\delta'(j'\sin\delta+y'\cos\delta)=2V\alpha F .
\end{equation}
Eliminate $\alpha'$ and multiply by $F/\alpha$. The bracket multiplying $\delta'$ is $-(jy'-j'y)=-k$, so
\begin{equation}
\delta'(r)=-\frac{2V}{k}\left[j\cos\delta-y\sin\delta\right]^2 .
\label{phase}
\end{equation}
Setting $\delta=0$ on the right gives the first-order phase, odd in $g$. To next order the square is $j^2-2\delta jy$, which adds
\begin{equation}
\delta^{(2)}=\frac4k\int_0^\infty V(r)\,\delta^{(1)}(r)\,j\,y\,dr .
\end{equation}
Two factors of $g$ appear, so this part does not change sign with the charge. Physically, an attractive centre has already pulled the wave inward when the next shell of potential acts on it; a repulsive one has pushed it out.

\section{The leading difference has a definite sign}

One iteration of the wave equation gives the second Born amplitude. The transform of $U$ is $8\pi g/(s^2+\kappa^2)$ and that of the Green function is $-1/(p^2-k^2-i0)$. Hence
\begin{equation}
f_2=\frac{2g^2}{\pi^2}\int\frac{d^3p}{(p^2-k^2-i0)\,[(\mathbf p-\mathbf k)^2+\kappa^2]\,[(\mathbf p-\mathbf k')^2+\kappa^2]},
\end{equation}
where the prefactor is $(8\pi g)^2/[4\pi(2\pi)^3]$. Combine the last two factors with $1/(AB)=\int_0^1dt\,[tA+(1-t)B]^{-2}$. Completing the square turns the bracket into $(\mathbf p-\mathbf P)^2+W^2$, with
\begin{align}
\mathbf P&=t\mathbf k+(1-t)\mathbf k',& P^2&=k^2-t(1-t)q^2,\nonumber\\
W^2&=\kappa^2+t(1-t)q^2,& P^2+W^2&=k^2+\kappa^2 .
\end{align}
In position space $1/(p^2-k^2-i0)$ is $e^{ikr}/(4\pi r)$, and $1/(s^2+W^2)^2$ is $e^{-Wr}/(8\pi W)$. The momentum integral is therefore
\begin{align}
(2\pi)^3\int\frac{e^{-(W-ik)r}}{32\pi^2Wr}e^{i\mathbf P\cdot\mathbf r}d^3r
&=\frac{\pi^2}{W[P^2+(W-ik)^2]}\nonumber\\
&=\frac{\pi^2}{W(\kappa^2-2ikW)} .
\end{align}
Taking the real part,
\begin{equation}
\mathrm{Re}f_2=2g^2\kappa^2\int_0^1\frac{dt}{W(\kappa^4+4k^2W^2)}>0 .
\label{ref2}
\end{equation}
Since $|f|^2=f_1^2+2f_1\mathrm{Re}f_2+O(g^4)$ and $f_1$ is positive for attraction,
\begin{equation}
\left.\frac{d\sigma}{d\Omega}\right|_{\rm att}-\left.\frac{d\sigma}{d\Omega}\right|_{\rm rep}
=4|f_1|\,\mathrm{Re}f_2+O(|g|^5)>0 .
\end{equation}
At weak coupling the attractive centre scatters more at every angle. Phase shifts computed for $|g|=0.02$, $k=1$, $\kappa=0.5$ reproduce this difference at $60^\circ$, $120^\circ$ and $180^\circ$ to within 0.05\,\% of the predicted difference.

\section{Why the bare Coulomb case misleads}

For $\kappa=0$ the radial functions of neighbouring $l$ are linked by
\begin{equation}
u_{l+1}\propto\left(-\frac{d}{dr}+w\right)u_l,\qquad w=\frac{l+1}{r}+\frac{g}{l+1},
\end{equation}
because $w^2+w'$ and $w^2-w'$ equal, up to the same constant, the effective potentials $l(l+1)/r^2+2g/r$ and $(l+1)(l+2)/r^2+2g/r$. At large $r$, $u_l\to\sin\varphi$, with $\varphi$ including the slowly varying Coulomb logarithm. The operator turns this into $-k\cos\varphi+[g/(l+1)]\sin\varphi$, while $u_{l+1}$ must be proportional to $\sin(\varphi-\pi/2+\Delta_l)=-\cos\varphi\cos\Delta_l+\sin\varphi\sin\Delta_l$. Thus
\begin{equation}
\Delta_l=\delta_{l+1}-\delta_l=\arctan\frac{g}{(l+1)k},
\end{equation}
which is odd in $g$. Away from $\theta=0$ a common phase of all partial waves does not affect $|f|^2$, so the two signs scatter equally.

Weak screening shows how equality is lost. Near the centre $V\simeq g/r-g\kappa$: the screening cloud shifts the local energy to $E'=E+g\kappa$. An attracted electron thus has less kinetic energy there than in the bare Coulomb field, and is deflected more. Conservation of angular momentum, $kb=k'b'$ for impact parameters $b$ and $b'$, multiplies the Coulomb cross-section at $E'$ by $k'^2/k^2=E'/E$:
\begin{equation}
\frac{d\sigma}{d\Omega}\simeq\frac{E'}{E}\,\frac{g^2}{16E'^2\sin^4(\theta/2)}
=\frac{g^2}{16E(E+g\kappa)\sin^4(\theta/2)} .
\label{weak}
\end{equation}
This argument needs $\kappa\ll k$, $|g|\kappa\ll E$, and $q$ much larger than both $\kappa$ and $|g|\kappa/k$; the last condition keeps the impact parameter well inside the screening length. Its first order agrees with equation (\ref{ref2}). There the two ends of the $t$ range dominate, each with $W^2\simeq\kappa^2+tq^2$ ($t$ measured from that end), and
\begin{equation}
\mathrm{Re}f_2\simeq\frac{g^2\kappa^2}{k^2}\int_0^\infty\frac{dt}{(\kappa^2+tq^2)^{3/2}}=\frac{2g^2\kappa}{k^2q^2}.
\end{equation}
With $|f_1|\simeq2|g|/q^2$, the relative difference $4\,\mathrm{Re}f_2/|f_1|$ is $4|g|\kappa/k^2=2|g|\kappa/E$, as equation (\ref{weak}) also gives. For $|g|=1$, $L=20$ and $k=1$, that equation predicts an attractive-to-repulsive ratio of $0.55/0.45=1.222$; the phase shifts give 1.219 for backscattering.

\section{Numbers for a GaN layer}

Take $m=0.20$, $\varepsilon=8.9$ and $T=300$ K, with electron density $10^{17}$, ionized donor density $1.5\times10^{17}$ and ionized acceptor density $0.5\times10^{17}~\mathrm{cm^{-3}}$. Then $a^*=2.355$ nm and $e^*=68.7$ meV. Linearizing the Boltzmann response of the electrons gives $L=\sqrt{\varepsilon\varepsilon_0k_BT/(e^2n)}=11.28~\mathrm{nm}=4.789\,a^*$ (SI symbols under the root).

At 50 meV, $k=\sqrt{2\times50/68.71}=1.206$. The coupling measure $|g|/k=0.83$ is not small. The phases, in radians, are
\begin{center}
\begin{tabular}{lrrrr}
$l$ & 0 & 1 & 2 & 3\\
attractive & 2.062 & 1.319 & 0.920 & 0.673\\
repulsive & $-1.738$ & $-1.124$ & $-0.803$ & $-0.600$
\end{tabular}
\end{center}
For $l=0$ the even part is $(2.062-1.738)/2=0.162$. The first transport term is $\sin^2(0.743)=0.458$ for attraction and $\sin^2(0.614)=0.332$ for repulsion. Multiplication by $4\pi a^{*2}/k^2=47.9~\mathrm{nm^2}$ gives 21.9 and $15.9~\mathrm{nm^2}$. Summing over $l$ gives the 50 meV row below (cross-sections in $\mathrm{nm^2}$):
\begin{center}
\begin{tabular}{rrrrr}
$E$ (meV) & attractive & repulsive & Born & att/rep\\
10 & 711 & 306 & 969 & 2.33\\
50 & 60.0 & 42.8 & 64.3 & 1.40\\
200 & 5.38 & 4.82 & 5.43 & 1.12
\end{tabular}
\end{center}
The Born value exceeds both results. Second order alone would put the attractive value above Born, so higher orders matter here. At 50 meV Born is 7\,\% above the attractive value but 50\,\% above the repulsive one: agreement for donors does not validate it for acceptors.

The order of the two signs is not universal. At $k=0.05$ and $L=2.25\,a^*$, the attractive transport cross-section is only 0.3\,\% of the repulsive one. At such low energy the phases with $l\ge1$ are small. Every term in the sum for $\sigma_{\rm tr}$ is non-negative and the first is $\sin^2(\delta_0-\delta_1)$, so a very small sum requires the attractive $\delta_0$ to lie close to a multiple of $\pi$. Equation (\ref{phase}) allows this, since attraction makes the phase grow steadily outward. In these GaN units the energy is 0.09 meV, far below $k_BT$.

For the mobility, scattering rates add: $1/\tau=v(N_D\sigma_{\rm att}+N_A\sigma_{\rm rep})$. In a weak field the current weights $\tau$ by $v^2$, the density of states and the Boltzmann factor. With $x=E/k_BT$,
\begin{equation}
\mu=\frac{e}{m_{\rm eff}}\,\frac{\int_0^\infty\tau\,x^{3/2}e^{-x}dx}{\int_0^\infty x^{3/2}e^{-x}dx},
\end{equation}
where $m_{\rm eff}$ is the effective mass in SI units. The mixture gives $3775~\mathrm{cm^2/Vs}$, or $0.378~\mathrm{m^2/Vs}$, against 3413 from Born. If all centres are taken as repulsive rather than attractive, at the same total density and screening, the mobility rises by a factor $4612/3570=1.29$. At 450 K, with the densities unchanged, the factor is 1.17.

\section{What a real layer changes}

The material parameters are rough typical values for GaN; the acceptor density is high for a good epitaxial layer. The mobilities above are limited by impurities alone, whereas room-temperature electron mobilities in bulk GaN are roughly $1000~\mathrm{cm^2/Vs}$. Absorption of 92 meV polar phonons sets a mobility scale of about 2800. Adding a constant phonon rate of this size to the impurity rate at each energy gives about 1390 and 1610 for the two one-sign cases, so the sign effect shrinks from 29\,\% to about 16\,\%. Simply adding inverse mobilities would give 11\,\%; that rule misses the shift of the current towards slower electrons, for which the sign matters more. Phonon emission, acoustic phonons and dislocations are left out of this estimate; treating the energy-dependent absorption and emission rates roughly as relaxation rates gives about 970 and 1170, a 20\,\% effect.

The assumption of isolated centres is also doubtful. There are 1.2 impurities per Debye sphere, and their overlapping potentials, if randomly placed, fluctuate by 19 meV rms against $k_BT=26$ meV. How far this moves the mobility is not determined here. The screened donor also binds an electron by 22 meV in its ground level. Counting that level alone gives about 0.2 neutral donors per ionized one; their scattering is omitted. Partly filled donor levels also screen: the effective screening density $n+N_D^+N_D^0/(N_D^++N_D^0)\approx1.26\times10^{17}~\mathrm{cm^{-3}}$ shortens $L$ by 11\,\%, raises the mixture mobility to about 3970 and the repulsive-to-attractive factor to about 1.33. A mass 10\,\% larger lowers the mixture mobility by 6\,\% but leaves the repulsive-to-attractive factor at 1.29. Linear screening itself fails within about 4 nm of a centre, where $|V|>k_BT$; that region holds 6\,\% of the linear screening charge. The failure depends on sign. The displaced electron number $(2/\pi)\sum_l(2l+1)\int\delta_l\,(-\partial f/\partial E)\,dE$, with $f$ the Boltzmann occupation, is 1.09 for the donor (its bound levels counted at band-edge occupation) and $-0.92$ for the acceptor, instead of $\pm1$. Lengths of $0.96L$ and $1.04L$ restore neutrality and lower the repulsive-to-attractive factor from 1.29 to about 1.24. The remaining estimates are in the numerical output.

Within this model, a sign-blind impurity count is justified when the even part of the phase shifts is negligible at the energies that carry the current. At 300 K and this screening length the even part is not negligible. Its effect on the stated layer is modest in the mobility, 6\,\% over the all-donor value (3\,\% with the constant phonon rate, and at most 12\,\% and 7\,\% for equal numbers of both signs), but it shifts the inferred acceptor density by about a tenth.

\section*{Computed results}
\begin{verbatim}
GaN inputs: mass 0.20 m_e, static permittivity 8.9, T 300 K
densities: electrons 1.00e+17, donors 1.50e+17, acceptors 5.00e+16 cm^-3
effective Bohr radius: 2.355 nm
effective Hartree: 68.71 meV; kT: 25.85 meV
Debye length: 11.28 nm = 4.789 a*
k at 50 meV: 1.2064 /a*; 1/(k a*): 0.8289
50 meV, l=0: phase attractive 2.0616, repulsive -1.7383 rad
50 meV, l=1: phase attractive 1.3189, repulsive -1.1240 rad
50 meV, l=2: phase attractive 0.9202, repulsive -0.8025 rad
50 meV, l=3: phase attractive 0.6730, repulsive -0.5998 rad
50 meV, l=0: Born phase magnitude 2.0314 rad
bound levels in screened donor: s 2, p 1
attractive l=0 phase at k=0.01/a*: 1.9641 pi
transport cross-sections in nm^2:
E 10 meV: attractive 711.25, repulsive 305.72, Born 969.38, att/rep 2.327
E 25 meV: attractive 183.70, repulsive 108.39, Born 212.54, att/rep 1.695
E 50 meV: attractive 59.96, repulsive 42.79, Born 64.29, att/rep 1.401
E 100 meV: attractive 18.37, repulsive 15.05, Born 18.89, att/rep 1.221
E 200 meV: attractive 5.38, repulsive 4.82, Born 5.43, att/rep 1.118
smallest att/rep on energy grid: 1.045 at 547.03 meV
largest att/rep on energy grid: 3.406 at 2.33 meV
energy grid: 0.065 to 547.0 meV
second Born test: g 0.02, k 1.0, kappa 0.5; largest error 0.046 %
backscatter att/rep, L=20 a*, k=1/a*: computed 1.2186, law 1.2222
reversal at k=0.05/a*: L 2.25 a*, att/rep 0.00308
impurity-limited mobility, 300 K, in cm^2/Vs:
real mixture 3775; Born 3413
all attractive 3570; all repulsive 4612
mobility ratio repulsive/attractive: 1.292
Born/real mixture mobility ratio: 0.904
450 K: mixture 5679, Born 5295 cm^2/Vs; rep/att 1.168
mass +10 %: mixture mobility change -5.6 %; rep/att 1.290
screened donor binding energy: 22.00 meV
neutral per ionized donor (ground level): 0.209
degeneracy: screening length change 0.78 %
|V| exceeds kT inside 4.28 nm, holding 5.6 % of linear screening charge
impurities per Debye sphere: 1.20; rms potential 19.3 meV
nonparabolic mass change at 3kT: 2.9 % (gap 3.4 eV)
polar phonon: energy 92 meV, high-frequency permittivity 5.35, coupling 0.405
phonon absorption at 1.5kT: 3.12e+12 /s, mobility scale 2815 cm^2/Vs
field for drift = 10 % of thermal speed: 0.69 kV/cm
\end{verbatim}
